## The Born–Haber cycle closed with the Born–Landé energy

### Cycle and conventions

A salt MX is formed at temperature $T$ from its elements, metallic M and gaseous X$_2$. The same change of state can be made in steps: atomise the elements, ionise M, attach the electron to X, and let the gaseous ions condense into the crystal. Enthalpy is a state function, so

$$\Delta_f H=\Delta H_{\rm at}+I-E_A-\Delta H_L .$$

All quantities refer to one mole of MX. The conventions are:

- $\Delta H_{\rm at}$ is the enthalpy of forming M(g) and X(g) from the elements.
- $I$ is the ionisation energy of M. $E_A$ is the electron affinity of X, positive when attachment releases energy. Both are differences between ground states.
- $\Delta H_L$ is the enthalpy of MX(s) → M$^+$(g) + X$^-$(g), positive when the crystal is bound.

Gases are ideal, and excited electronic states of atoms and ions are taken as unpopulated. An atom and its monatomic ion then have the same thermal enthalpy, $\tfrac52RT$. The thermal enthalpy of the free electron enters the ionisation step and leaves in the attachment step. Ground-state values of $I$ and $E_A$ can therefore stand in a cycle at temperature $T$.

Solved for the electron affinity, the cycle reads

$$E_A=\Delta H_{\rm at}+I-\Delta_f H-\Delta H_L .$$

The remaining task is to find $\Delta H_L$. A model with one length and six vibrational modes gives it in closed form.

### One length: the static energy

Place ions of charge $\pm e$ on the rock-salt lattice with nearest-neighbour distance $r$. The static energy per ion pair, relative to separated ions at rest, is taken in the Born–Landé form

$$\varphi(r)=-\frac{A}{r}+\frac{C}{r^n},\qquad A=\frac{Me^2}{4\pi\varepsilon_0}.$$

Here $M$ is the Madelung constant referred to the nearest-neighbour distance. Benson's series gives it for rock salt:

$$M=12\pi\sum_{k,l=1,3,5,\dots}\operatorname{sech}^2\!\left(\frac{\pi}{2}\sqrt{k^2+l^2}\right).$$

Its value is 1.7476.

At the equilibrium distance $r_0$ the slope of $\varphi$ vanishes, which requires $C=Ar_0^{\,n-1}/n$. The molar energy needed to separate the static crystal into ions at rest is then

$$U=-N_A\varphi(r_0)=\frac{N_AMe^2}{4\pi\varepsilon_0r_0}\left(1-\frac1n\right).$$

The exponent follows from the bulk modulus. The volume per ion pair is $V=2r^3$. Because $\varphi'(r_0)=0$,

$$B=V\frac{d^2\varphi}{dV^2}\bigg|_{r_0}=\frac{r_0^2\,\varphi''(r_0)}{9\cdot 2r_0^3},\qquad \varphi''(r_0)=\frac{(n-1)A}{r_0^3},$$

and therefore

$$B=\frac{(n-1)A}{18r_0^4},\qquad n=1+\frac{18Br_0^4}{A}.$$

### Six modes: the thermal energy

Now let one cation and one anion vibrate, each in the field of all other ions held at their lattice sites. This gives three modes for each ion and six for the pair.

The spring constant follows from the same potential. Assign the repulsion to nearest-neighbour contacts. There are six contacts per ion pair, so each carries $b/r^n$ with $b=C/6$. A displacement $u$ of one ion along a cube axis changes its repulsive energy to

$$b\left[(r_0-u)^{-n}+(r_0+u)^{-n}+4(r_0^2+u^2)^{-n/2}\right].$$

The second derivative at $u=0$ is $2bn(n-1)/r_0^{n+2}$.

The Coulomb forces add nothing to this curvature. By Laplace's equation, the second derivatives of the potential of the other charges along the three axes sum to zero at the site. Cubic symmetry makes the three equal, so each vanishes. Inserting $b$ and $C$ gives

$$K=\frac{(n-1)A}{3r_0^3}=6Br_0 .$$

The bulk modulus thus fixes both the repulsive exponent and the vibrations. The frequencies are $\omega_\pm=\sqrt{K/m_\pm}$.

A harmonic oscillator in equilibrium has the mean energy

$$\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2k_BT}=k_BT\,g(x),\qquad g(x)=\frac x2\coth\frac x2,\quad x=\frac{\hbar\omega}{k_BT}.$$

The zero-point energy is included. The crystal is taken in the limit of zero pressure, where its $pV$ term vanishes, and its frequencies are held at their values for $r_0$. The two gaseous ions have the enthalpy $2\cdot\tfrac52RT$. The lattice enthalpy of the model is therefore

$$\Delta H_L(T)=U+5RT-3RT\,[g(x_+)+g(x_-)] .$$

For small $x$, $g(x)=1+x^2/12+\dots$. In the classical limit $g=1$, and

$$\boxed{\Delta H_L=U-RT}.$$

The minus sign has a simple origin. Six classical oscillators hold $6RT$, whereas two monatomic gases have an enthalpy of $5RT$.

The first quantum term lowers this value by

$$\delta=\frac{N_A\hbar^2K}{4k_BT}\left(\frac1{m_+}+\frac1{m_-}\right).$$

At low temperature $g(x)\to x/2$, and the model gives

$$\Delta H_L(0)=U-\tfrac32N_A\hbar(\omega_++\omega_-).$$

The classical formula tends to $U$ instead. The energy $U$ is thus a static energy, and the dissociation enthalpy at absolute zero is smaller by the zero-point energy.

### Numbers for the lattice of NaCl

The compiled lattice constant of NaCl is 5.64 Å at 300 K (Wikipedia), so $r_0=a/2$ is 2.82 Å. The compiled elastic constants at 300 K are $C_{11}$ = 49.5 GPa and $C_{12}$ = 13.11 GPa (X. Wang et al. 2016). For a cubic crystal $B=(C_{11}+2C_{12})/3$, which gives 25.2 GPa. The model takes these values of $r_0$ and $B$ as those of its static lattice.

The exponent is then $n$ = 8.13. The Coulomb part of the binding energy is 861.0 kJ/mol. The factor $1-1/n$ reduces it to $U$ = 755.0 kJ/mol.

The spring constant $6Br_0$ is 42.7 N/m. With masses of 22.99 amu for the cation and 35.45 amu for the anion, the ratios $x$ at $T$ = 300 K are 0.852 and 0.686. The lattice enthalpies compare as follows.

| Quantity | Value in kJ/mol |
|---|---:|
| Static energy $U$ | 755.04 |
| Classical result $U-RT$ at 300 K | 752.54 |
| Six quantum modes at 300 K | 751.80 |
| Six quantum modes, $T\to0$ | 749.29 |

The thermal term $RT$ is 2.49 kJ/mol. The quantum modes lower the enthalpy by a further 0.738 kJ/mol, for which the first quantum term $\delta$ gives 0.745 kJ/mol.

The table also shows why the reference energy must be stated. Measured from the static energy $U$, the correction at 300 K is negative. Measured from the model's own enthalpy at absolute zero, it is positive, with the value 2.52 kJ/mol. Adding $-RT$ to an enthalpy at absolute zero would therefore give the wrong sign here.

### The electron affinity

The other legs of the cycle are assumed, round parameters of a model salt MX that has the lattice data used above. Its atom X plays the part of chlorine.

| Leg at 300 K | Assumed value in kJ/mol |
|---|---:|
| M(s) → M(g) | 110 |
| ½ X$_2$(g) → X(g) | 120 |
| Ionisation energy $I$ | 500 |
| Formation enthalpy $\Delta_fH$ | −410 |

The first two entries add up to $\Delta H_{\rm at}$ = 230 kJ/mol. With the classical lattice enthalpy,

$$E_A=\Delta H_{\rm at}+I-\Delta_fH-U+RT .$$

The result is 387.5 kJ/mol, or 4.02 eV per atom. With the six quantum modes it becomes 388.2 kJ/mol. These are affinities of the model's atom X, since they rest on the assumed legs.

The cycle transfers every change in $U$ to $E_A$ with the opposite sign. Differentiating $U$, with $n$ expressed through $B$ and $r_0$, gives

$$\frac{\partial\ln U}{\partial\ln B}=\frac1n,\qquad \frac{\partial\ln U}{\partial\ln r_0}=-1+\frac4n .$$

To first order, a bulk modulus larger by one percent raises $U$, and lowers $E_A$, by 0.929 kJ/mol. A distance $r_0$ larger by one percent lowers $U$, and raises $E_A$, by 3.83 kJ/mol.

### From six modes to the whole crystal

In a real harmonic lattice the ions move together, and the six-mode spectrum is replaced by phonon bands. The six modes still bound the result.

Let $D$ be the mass-weighted force-constant matrix of a large crystal with the same potential. Its eigenvalues are the squared phonon frequencies $\omega_s^2$. A diagonal element is the curvature for moving one ion with all others fixed, divided by the mass of that ion. The diagonal elements are therefore the squared frequencies $\omega_\pm^2$ of the six-mode model. Assume that the lattice is stable, so that no $\omega_s^2$ is negative.

The function $g$ has the expansion

$$g(x)=1+\sum_{k=1}^{\infty}\frac{2x^2}{x^2+4\pi^2k^2}.$$

Each term is a concave function of $x^2$, and so is $g$. With normalised eigenvectors $e_{is}$, a diagonal element is the weighted mean $D_{ii}=\sum_s|e_{is}|^2\omega_s^2$. Write $G(\omega^2)=g(\hbar\omega/k_BT)$. Jensen's inequality gives

$$G(D_{ii})\ge\sum_s|e_{is}|^2\,G(\omega_s^2).$$

Summing over $i$, and using $\sum_i|e_{is}|^2=1$, shows that the phonons hold at most as much energy as the independent oscillators. Since $g\ge1$, they also hold at least the classical energy. In the limit of a large crystal, where the three uniform translations have no weight per mole,

$$U+5RT-3RT[g(x_+)+g(x_-)]\;\le\;\Delta H_L^{\rm crystal}\;\le\;U-RT .$$

For the lattice above at 300 K, the two bounds differ by 0.738 kJ/mol. The electron affinity from the full phonon spectrum consequently lies between the two values found for $E_A$.

The first quantum term agrees in both descriptions. It depends on the sum of all $\omega_s^2$, which is the trace of $D$ and hence equals the corresponding sum for the independent oscillators.

### The general statement

For a salt M$_p$X$_q$ with ionic charges $z_+e$ and $z_-e$, neutrality requires $pz_+=q|z_-|$. The cycle becomes

$$\Delta_fH=\Delta H_{\rm at}+\sum I-\sum E_A-\Delta H_L ,$$

where the sums run over all electrons transferred per formula unit. Neutrality again cancels the electron enthalpies. For polyatomic ions, the atomisation, ionisation and attachment legs are replaced by the formation of the gaseous ions from the elements.

Define $M$ so that the Coulomb energy per formula unit is $-M|z_+z_-|e^2/(4\pi\varepsilon_0r)$, with $r$ the shortest cation–anion distance. With the same power-law repulsion and uniform scaling of the lattice,

$$U=\frac{N_AM|z_+z_-|e^2}{4\pi\varepsilon_0r_0}\left(1-\frac1n\right),\qquad n=1+\frac{4\pi\varepsilon_0\,9BV_0r_0}{M|z_+z_-|e^2},$$

where $V_0$ is the equilibrium volume per formula unit. Setting $V_0=2r_0^3$ and unit charges recovers the exponent of the model.

For the thermal part, let $n_i$ be the number of classical quadratic terms in the translational and rotational energy of a gaseous ion. It is 3 for a monatomic ion, 5 for a linear ion and 6 for a nonlinear ion. The gas enthalpy is $(n_i/2+1)RT$, including $pV=RT$. In the crystal, the centre of each ion has three classical vibrations with total energy $3RT$. Suppose further that internal vibrations are the same in gas and crystal, and that the orientation of each ion in the crystal is frozen. The difference per ion is $(n_i/2-2)RT$, so

$$\Delta H_L=U+\left[p\left(\frac{n_M}{2}-2\right)+q\left(\frac{n_X}{2}-2\right)\right]RT .$$

| Salt | Ions | $(\Delta H_L-U)/RT$ |
|---|---|---:|
| MX | both monatomic | −1 |
| MX$_2$ | all monatomic | −3/2 |
| MX | M monatomic, X linear | 0 |
| MX | M monatomic, X nonlinear | 1/2 |

The first row is the classical limit of the six-mode model. If an ion instead librates classically about its orientation in the crystal, each such harmonic mode holds another $RT$ and lowers $\Delta H_L$ by that amount. For a linear ion with two librations, the contribution changes from $+\tfrac12RT$ to $-\tfrac32RT$.